\section*{Solution key: one C-element stage and Martin's limitation}

\textbf{Problem.} A pipeline controller stage has one two-input gate with output $z$. The source drives the request $a$ to the complement of $z$. The sink returns $z$ as its acknowledge, and $b$ is the complement of that acknowledge. Find every gate for which this closed circuit runs forever, with every transition acknowledged, whatever the delays. Compare the answer with the general theorem.

\textbf{Conventions.} Signals are 0 or 1, and states are written $abz$. The wires of each fork branch are lumped with its inverter. A gate is excited when its output differs from its target value. Arbitrary delays mean that any excited gate may switch next. A transition at a gate input is acknowledged if the gate's output switches before that input switches again.

\subsection*{(a) The gate}

The targets are
\begin{equation}
a' = 1-z,\qquad b' = 1-z,\qquad z' = g(a,b,z).
\end{equation}
Start at 000, just after a fall of $z$. Both inverters must switch before $z$ switches again. If $z$ were excited while $a=z$ or $b=z$, it could switch first and leave a transition unacknowledged. Hence $g=z$ in those states. When $a=b=1-z$, both inverters are at rest, so $z$ must be excited or the circuit stops. Therefore
\begin{equation}
g = z+(1-2z)(a-z)^2(b-z)^2 .
\end{equation}
For binary values this equals
\begin{equation}
g = ab+(a+b-2ab)\,z ,
\end{equation}
which is the C-element: it copies equal inputs and holds its output when they differ. Since $a$ and $b$ may switch in either order, all eight states are reached. Every entry of the table is thus fixed, and one of the 256 possible tables $g(a,b,z)$ remains.

\subsection*{(b) All closed runs}

Mark each transition of $a$, $b$ and $z$ by $p$, $q$ and $r$. Let $M_{ss'}$ be the mark of the transition from state $s$ to state $s'$, or zero if there is none. For the C-element,
\begin{equation}
\det(x\mathbf 1-M_{\mathrm C}) = x^8-4p^2q^2r^2x^2 .
\end{equation}
The four simple cycles are
\begin{equation}
000\to\{100\ \text{or}\ 010\}\to110\to111\to\{011\ \text{or}\ 101\}\to001\to000 .
\end{equation}
Each contains two transitions of every signal. Any closed run is composed of such cycles, so all three signals switch equally often.

For comparison, an AND gate, $g=ab$, gives
\begin{equation}
\det(x\mathbf 1-M_{\mathrm{AND}}) = x^8-(p^2+q^2)r^2x^4-4p^2q^2r^2x^2 .
\end{equation}
The term $p^2r^2$ belongs to the cycle $110\to111\to011\to010\to110$. Here $z$ switches twice and $b$ never does, so acknowledgement fails.

\subsection*{(c) Numbers}

Take assumed delays $d_a=20$ ps and $d_b=60$ ps for the branches and $d_z=15$ ps for the gate, equal for rise and fall. The C-element waits for the slower branch in each half-cycle, so its period is
\begin{equation}
T = 2\left[\max(d_a,d_b)+d_z\right] = 150\ \text{ps}.
\end{equation}
With the AND gate, start at 111 just after $z$ has risen. Input $a$ falls after $d_a$, and $z$ falls after $d_a+d_z=35$ ps. This precedes the fall of $b$ due at 60 ps, whose excitation is withdrawn. The model thus enters the faulty cycle of part (b).

\subsection*{(d) Comparison with the general statement}

\textbf{Theorem (Martin).} Under the premises below, every gate acts on its reached states as a C-element, possibly with inverted inputs, or as a buffer or inverter. Wire forks are allowed.

\textbf{Premises.} The closed circuit is finite and its gates have single outputs. Each wire branch counts as a buffer. A directed path leads from every gate to every other. Some gate is excited in every reached state, and each reached state can be reached again from all its successors. Delays are arbitrary and every transition is acknowledged.

\textbf{Proof.} Since states can be revisited, one closed run contains every reachable transition. Let $n_x$ be the number of transitions of $x$ in it. If $x$ is an input of the gate with output $y$, each of the $n_x$ intervals between successive transitions of $x$ contains a transition of $y$:
\begin{equation}
n_y\ge n_x .
\end{equation}
Following directed paths out and back makes all counts equal. Each interval therefore contains exactly one transition of $y$, so $x$ and $y$ alternate. This holds for every input.

Hence $y$ is excited only after all its inputs have switched once since its last transition. They then cannot switch again before $y$ does, so $y$ must be excited at that point. Alternation also fixes the polarity of each input. With several inputs this is a C-element; with one, a buffer or inverter. $\square$

The stage is the case of two inputs: part (b) shows the equal counts, and part (a) the resulting gate.